# Electron capture cross section from a continuum conductance peak: a program that tests the result

```python
# Result under test: for a uniform continuum of interface traps, Gp/omega peaks at
# x = omega*tau = sqrt(-2/W0(-2/e^2) - 1), with tau = 1/(sigma*v*n), hence
# sigma = 2*pi*f_peak/(x_peak*v*n).
# Gp: parallel trap conductance per area; sigma: electron capture cross section;
# v: thermal velocity; n: surface electron density; D: trap density per area and energy.
# Trap energies are measured from the Fermi level in units of kT.
# Dimensionless conductance is Gp*tau/(e^2 D); dimensionless capacitance is Cp/(e^2 D).
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

q, kB, m0, hbar = const.e, const.k, const.m_e, const.hbar


def simulate_levels(x, energies, amplitude=1e-3, steps=600):
    """Integrate df/ds = n(s)(1-f) - emission*f, s = t/tau, under a sinusoidal potential.

    Returns conductance and capacitance of each level from the last drive cycle."""
    energies = np.asarray(energies, dtype=float)
    emission = np.exp(energies)
    f = 1 / (1 + emission)
    theta = 2 * np.pi * np.arange(steps + 1) / steps
    density = np.exp(amplitude * np.sin(theta))
    dt = 2 * np.pi / x / steps
    cycles = int(np.ceil(25 * x / (2 * np.pi))) + 1
    cos_part = np.zeros_like(f)
    sin_part = np.zeros_like(f)
    for cycle in range(cycles):
        for k in range(steps):
            if cycle == cycles - 1:
                cos_part += f * np.cos(theta[k]) * 2 / steps
                sin_part += f * np.sin(theta[k]) * 2 / steps
            now, new = density[k], density[k + 1]
            f = (f + dt / 2 * (now - (now + emission) * f + new)) / (
                1 + dt / 2 * (new + emission))
    return -x * cos_part / amplitude, sin_part / amplitude


grid_step = 0.25
ladder = np.arange(-18, 18 + grid_step / 2, grid_step)


def simulate_continuum(x, amplitude=1e-3):
    g, c = simulate_levels(x, ladder, amplitude)
    return g.sum() * grid_step, c.sum() * grid_step


def loss(x):
    return np.log1p(x**2) / (2 * x)


def peak_position(function, low=0.05, high=20.0):
    """Position of the maximum of a function of a positive variable."""
    fit = minimize_scalar(lambda u: -function(np.exp(u)),
                          bounds=(np.log(low), np.log(high)),
                          method="bounded", options={"xatol": 1e-8})
    return np.exp(fit.x)


# Continuum formulas against time integration of the rate equation
conductances = []
for x in (0.5, 2.0, 5.0):
    g, c = simulate_continuum(x)
    assert abs(g / (0.5 * np.log1p(x**2)) - 1) < 1e-4
    assert abs(c / (np.arctan(x) / x) - 1) < 1e-4
    conductances.append(g)
assert conductances[0] < conductances[1] < conductances[2]

# A single level at the Fermi energy has its loss peak at x = 2
single = [simulate_levels(x, [0.0])[0][0] / x for x in (1.6, 2.0, 2.5)]
assert single[1] > single[0] and single[1] > single[2]
assert abs(single[1] - 0.125) < 1e-4
assert abs(single[0] / single[2] - 1) < 1e-4

# Peak position: closed form, stationarity equation, and direct energy sum
x_peak = np.sqrt(-2 / lambertw(-2 * np.exp(-2), 0).real - 1)
x_root = brentq(lambda x: np.log1p(x**2) - 2 * x**2 / (1 + x**2), 1, 5)
fine_energy = np.arange(-40, 40.05, 0.1)
fine_f = 1 / (1 + np.exp(fine_energy))
fine_hole = 1 / (1 + np.exp(-fine_energy))


def loss_energy_sum(x, slope=0.0):
    """Sum of level losses for D proportional to exp(slope*energy)."""
    weight = fine_f * fine_hole * np.exp(slope * fine_energy)
    return 0.1 * np.sum(weight * x * fine_f / (1 + (x * fine_f)**2))


assert abs(x_peak - x_root) < 1e-9
assert abs(peak_position(loss_energy_sum) - x_peak) < 1e-5
height = x_peak / (1 + x_peak**2)
assert abs(loss_energy_sum(x_peak) - height) < 1e-9

# Cross section from the given data, SI units inside the program
f_peak, n_surface, v_thermal = 1e4, 1e13 * 1e6, 1e7 * 1e-2
omega_peak = 2 * np.pi * f_peak
tau = x_peak / omega_peak
sigma = 1 / (tau * v_thermal * n_surface)
sigma_x1 = omega_peak / (v_thermal * n_surface)
assert abs(sigma * 1e4 / 3.2e-16 - 1) < 0.02

# Forward simulation with this cross section must return the 10 kHz peak
log_ratio = np.log(1.2) * np.arange(-2, 3)
simulated = []
for u in log_ratio:
    x = 2 * np.pi * f_peak * np.exp(u) / (sigma * v_thermal * n_surface)
    simulated.append(simulate_continuum(x)[0] / x)
slope_roots = np.roots(np.polyder(np.polyfit(log_ratio, simulated, 4)))
real_roots = slope_roots[np.abs(slope_roots.imag) < 1e-9].real
f_simulated = f_peak * np.exp(real_roots[np.argmin(np.abs(real_roots))])
assert abs(f_simulated / f_peak - 1) < 1e-3

# Rough parameters in the regime of a room-temperature Si/SiO2 capacitor
temperature, doping, n_intrinsic = 300.0, 1e16 * 1e6, 1e10 * 1e6
oxide_thickness, eps_si, eps_ox = 10e-9, 11.7 * const.epsilon_0, 3.9 * const.epsilon_0
trap_density = 1e11 * 1e4 / q          # per m^2 and J
kT = kB * temperature
bending = kT / q * np.log(doping / n_surface)
bulk_potential = kT / q * np.log(doping / n_intrinsic)
assert 0 < bending < 2 * bulk_potential
field_si = np.sqrt(2 * q * doping * (bending - kT / q) / eps_si)
field_ox = eps_si * field_si / eps_ox
c_si = q * doping / field_si
c_ox = eps_ox / oxide_thickness


def measured_admittance(omega, density):
    inner = 1j * omega * c_si + q**2 * density / tau * np.log(1 + 1j * omega * tau)
    return 1 / (1 / (1j * omega * c_ox) + 1 / inner)


# Circuit correction recovers the trap loss
for omega in omega_peak * np.array([0.2, 1.0, 6.0]):
    y = measured_admittance(omega, trap_density)
    gm, cm = y.real, y.imag / omega
    recovered = omega * c_ox**2 * gm / (gm**2 + omega**2 * (c_ox - cm)**2)
    assert abs(recovered / (q**2 * trap_density * loss(omega * tau)) - 1) < 1e-8


def raw_peak(density):
    return peak_position(lambda r: measured_admittance(r * omega_peak, density).real
                         / (r * omega_peak) / (q**2 * density)) * f_peak


raw_low, raw_high = raw_peak(trap_density), raw_peak(10 * trap_density)
assert f_peak < raw_low < raw_high


# Neglected: Gaussian spread of surface potential, standard deviation in kT/e
def fluctuation_peak(spread):
    u = np.linspace(-8 * spread, 8 * spread, 1601)
    weight = np.exp(-u**2 / (2 * spread**2))
    weight /= weight.sum()
    return peak_position(lambda x: np.sum(weight * loss(x * np.exp(-u))))


x_spread1, x_spread2 = fluctuation_peak(1.0), fluctuation_peak(2.0)
assert x_peak < x_spread1 < x_spread2

# Neglected: trap density growing e-fold per 0.1 eV towards the conduction band
x_slope = peak_position(lambda x: loss_energy_sum(x, kT / (0.1 * q)))
assert x_slope > x_peak

# Neglected: mean speed with rough silicon masses, by angular average and by sampling
m_long, m_trans = 0.92, 0.19
nodes, weights = np.polynomial.legendre.leggauss(40)
mu = (nodes + 1) / 2
angular = np.sum(weights / 2 * np.sqrt((1 - mu**2) / m_trans + mu**2 / m_long))
v_silicon = np.sqrt(8 * kT / (np.pi * m0)) * angular
sample = np.random.default_rng(1).normal(size=(300000, 3))
sample *= np.sqrt(kT / (m0 * np.array([m_trans, m_trans, m_long])))
assert abs(np.linalg.norm(sample, axis=1).mean() / v_silicon - 1) < 0.01
sigma_silicon = 1 / (tau * v_silicon * n_surface)

# Neglected: degeneracy, minority carriers, bias error, drift, amplitude, trap depth
mass_dos = m0 * (m_long * m_trans**2)**(1 / 3)
band_density = 12 * (mass_dos * kT / (2 * np.pi * hbar**2))**1.5
fermi_depth = kT / q * np.log(band_density / n_surface)
bias_factor = np.exp(0.010 * q / kT)
drift = 100 * bending * q / (kT * temperature)
large_signal = simulate_continuum(x_peak, 1.0)[0] / simulate_continuum(x_peak)[0]
barrier, mass_oxide = 3.1 * q, 0.4 * m0
decay = np.sqrt(2 * mass_oxide * barrier) / hbar
depth_factor = np.exp(2 * decay * 0.1e-9)


def sigma_for(x):
    return omega_peak / (x * v_thermal * n_surface) * 1e4


print(f"peak frequency: {f_peak/1e3:.1f} kHz")
print(f"surface electron density: {n_surface/1e6:.1e} cm^-3")
print(f"assigned thermal velocity: {v_thermal*100:.1e} cm/s")
print(f"angular frequency: {omega_peak:.4e} s^-1")
print(f"W0(-2/e^2): {lambertw(-2*np.exp(-2)).real:.5f}")
print(f"x_peak: {x_peak:.4f}")
print(f"peak height / (e^2 D): {height:.4f}")
print(f"inverse peak height: {1/height:.3f}")
print(f"capture time tau: {tau*1e6:.2f} microseconds")
print(f"cross section: {sigma*1e4:.3e} cm^2")
print(f"cross section: {sigma*1e20:.3f} angstrom^2")
print(f"cross section if x=1 were used: {sigma_x1*1e4:.3e} cm^2")
print(f"simulated peak with deduced sigma: {f_simulated/1e3:.3f} kHz")
print(f"single level, simulated loss at x=1.6, 2, 2.5: "
      f"{single[0]:.5f}, {single[1]:.5f}, {single[2]:.5f}")
print(f"simulated G*tau/(e^2 D) at x=0.5, 2, 5: "
      f"{conductances[0]:.4f}, {conductances[1]:.4f}, {conductances[2]:.4f}")
print(f"temperature: {temperature:.0f} K; kT: {kT/q:.5f} eV")
print(f"doping: {doping/1e6:.1e} cm^-3")
print(f"oxide thickness: {oxide_thickness*1e9:.1f} nm")
print(f"relative permittivity Si, oxide: "
      f"{eps_si/const.epsilon_0:.1f}, {eps_ox/const.epsilon_0:.1f}")
print(f"trap density: {trap_density*q/1e4:.1e} cm^-2 eV^-1")
print(f"band bending: {bending:.4f} V")
print(f"bulk potential: {bulk_potential:.4f} V")
print(f"conduction edge above Fermi level at surface: {fermi_depth:.3f} eV")
print(f"oxide capacitance: {c_ox*1e5:.1f} nF/cm^2")
print(f"silicon capacitance: {c_si*1e5:.1f} nF/cm^2")
print(f"peak Gp/omega: {q**2*trap_density*height*1e5:.3f} nF/cm^2")
print(f"uncorrected peak, given D: {raw_low/1e3:.3f} kHz")
print(f"uncorrected peak, ten times D: {raw_high/1e3:.3f} kHz")
print(f"x_peak, potential spread 1 kT/e: {x_spread1:.3f}")
print(f"  cross section then: {sigma_for(x_spread1):.2e} cm^2")
print(f"x_peak, potential spread 2 kT/e: {x_spread2:.3f}")
print(f"  cross section then: {sigma_for(x_spread2):.2e} cm^2")
print(f"x_peak, D growing e-fold per 0.1 eV: {x_slope:.3f}")
print(f"  cross section then: {sigma_for(x_slope):.2e} cm^2")
print(f"rough Si masses, long. and transv.: {m_long:.2f}, {m_trans:.2f} m_e")
print(f"mean speed with these masses: {v_silicon*100:.2e} cm/s")
print(f"  cross section then: {sigma_silicon*1e4:.2e} cm^2")
print(f"factor in n for 10 mV bending error: {bias_factor:.2f}")
print(f"drift of n at fixed bending: {drift:.1f} percent per K")
print(f"conductance at amplitude kT/e, relative to small: {large_signal:.3f}")
print(f"n / band density of states: {n_surface/band_density:.1e}")
print(f"intrinsic density, rough: {n_intrinsic/1e6:.0e} cm^-3")
print(f"hole / electron density: {(n_intrinsic/n_surface)**2:.1e}")
print(f"field in silicon: {field_si/1e8:.4f} MV/cm")
print(f"field in oxide: {field_ox/1e8:.4f} MV/cm")
print(f"rough barrier: {barrier/q:.1f} eV; oxide mass: {mass_oxide/m0:.1f} m_e")
print(f"slowing of capture per 0.1 nm trap depth: factor {depth_factor:.2f}")
print("all tests passed")
```

Output:

```
peak frequency: 10.0 kHz
surface electron density: 1.0e+13 cm^-3
assigned thermal velocity: 1.0e+07 cm/s
angular frequency: 6.2832e+04 s^-1
W0(-2/e^2): -0.40638
x_peak: 1.9803
peak height / (e^2 D): 0.4024
inverse peak height: 2.485
capture time tau: 31.52 microseconds
cross section: 3.173e-16 cm^2
cross section: 3.173 angstrom^2
cross section if x=1 were used: 6.283e-16 cm^2
simulated peak with deduced sigma: 10.002 kHz
single level, simulated loss at x=1.6, 2, 2.5: 0.12195, 0.12500, 0.12195
simulated G*tau/(e^2 D) at x=0.5, 2, 5: 0.1116, 0.8047, 1.6290
temperature: 300 K; kT: 0.02585 eV
doping: 1.0e+16 cm^-3
oxide thickness: 10.0 nm
relative permittivity Si, oxide: 11.7, 3.9
trap density: 1.0e+11 cm^-2 eV^-1
band bending: 0.1786 V
bulk potential: 0.3572 V
conduction edge above Fermi level at surface: 0.383 eV
oxide capacitance: 345.3 nF/cm^2
silicon capacitance: 73.7 nF/cm^2
peak Gp/omega: 6.447 nF/cm^2
uncorrected peak, given D: 10.460 kHz
uncorrected peak, ten times D: 14.972 kHz
x_peak, potential spread 1 kT/e: 2.222
  cross section then: 2.83e-16 cm^2
x_peak, potential spread 2 kT/e: 2.426
  cross section then: 2.59e-16 cm^2
x_peak, D growing e-fold per 0.1 eV: 2.699
  cross section then: 2.33e-16 cm^2
rough Si masses, long. and transv.: 0.92, 0.19 m_e
mean speed with these masses: 2.08e+07 cm/s
  cross section then: 1.52e-16 cm^2
factor in n for 10 mV bending error: 1.47
drift of n at fixed bending: 2.3 percent per K
conductance at amplitude kT/e, relative to small: 0.917
n / band density of states: 3.6e-07
intrinsic density, rough: 1e+10 cm^-3
hole / electron density: 1.0e-06
field in silicon: 0.0217 MV/cm
field in oxide: 0.0652 MV/cm
rough barrier: 3.1 eV; oxide mass: 0.4 m_e
slowing of capture per 0.1 nm trap depth: factor 3.13
all tests passed
```
